\section*{Midplane density ceiling in an undoped symmetric double-gate film}

\section{A nearly uniform film}

Consider an undoped semiconductor film occupying $-t/2\le x\le t/2$, with identical gates at equal bias on its two faces. Suppose first that the electron density is nearly uniform, $n\simeq n_0$. The charge density is $-qn_0$, so Poisson's equation for the electrostatic potential $\psi$ is
\begin{equation}
\psi''=-\frac{(-qn_0)}{\varepsilon_s}=\frac{qn_0}{\varepsilon_s}.
\end{equation}
Here $q>0$ is the elementary charge and $\varepsilon_s$ the permittivity of the film. By symmetry $\psi'(0)=0$. Two integrations from the midplane to a surface give
\begin{equation}
\psi(t/2)-\psi(0)=\frac{qn_0t^2}{8\varepsilon_s}.
\label{eq:parabola}
\end{equation}
The surfaces are at higher potential and therefore attract more electrons than the middle. The density can stay uniform only while this difference is small compared with $kT/q$. The two are equal at $n_0=8\varepsilon_skT/(q^2t^2)$. Beyond this scale, added electrons gather increasingly at the surfaces and screen the middle from the gates.

This estimate finds the scale of the midplane density but does not prove a ceiling. The full nonlinear equation does: in the model defined next,
\begin{equation}
n_0<n_{\max}=\frac{2\pi^2\varepsilon_skT}{q^2t^2}.
\label{eq:bound}
\end{equation}

\section{Model and first integral}

Electrons are the only charge in the film. They obey Boltzmann statistics, and their quasi-Fermi level is flat across the thickness. Setting $\psi=0$ where the density equals the intrinsic density $n_i$,
\begin{equation}
n=n_i e^{q\psi/kT},\qquad
\psi''=\frac{qn_i}{\varepsilon_s}e^{q\psi/kT}.
\label{eq:pb}
\end{equation}
The potential varies only with $x$. Formulas are in SI form.

Multiply Poisson's equation by $\varepsilon_s\psi'$. Since $n'=(q/kT)n\psi'$, the right side becomes a derivative:
\begin{equation}
\varepsilon_s\psi'\psi''=qn\psi'=kT\,n'.
\end{equation}
The left side is $(\varepsilon_s\psi'^2/2)'$. Integrating from the midplane, where $\psi'=0$ and $n=n_0$, yields
\begin{equation}
\frac{\varepsilon_s}{2}\psi'^2=kT(n-n_0).
\label{eq:first}
\end{equation}
The pressure $nkT$ of the electron gas rises towards the surface by the amount of the electrostatic stress. If $E_s=\psi'(t/2)$ denotes the magnitude of the surface field, the surface density is
\begin{equation}
n_s=n_0+\frac{\varepsilon_sE_s^2}{2kT}.
\end{equation}

\section{Exact profile and proof of the bound}

Because $\psi''>0$ and $\psi'(0)=0$, the potential rises monotonically for $x>0$. We may therefore define an angle $\theta$ in $0\le\theta<\pi/2$ by
\begin{equation}
n=\frac{n_0}{\cos^2\theta},\qquad
\psi=\psi_0-\frac{2kT}{q}\ln\cos\theta,
\end{equation}
where $\psi_0=\psi(0)$. The second expression is the logarithm of the first. Differentiating it gives
\begin{equation}
\psi'=\frac{2kT}{q}\tan\theta\;\theta'.
\label{eq:dpsi}
\end{equation}
Also $n-n_0=n_0\tan^2\theta$, so the positive root of Eq.~\eqref{eq:first} is
\begin{equation}
\psi'=\sqrt{\frac{2kTn_0}{\varepsilon_s}}\tan\theta.
\end{equation}
For $x>0$, $\tan\theta$ is positive and can be divided out. Equating the two expressions gives a constant rate,
\begin{equation}
\theta'=\kappa,\qquad
\kappa=\frac{q}{2kT}\sqrt{\frac{2kTn_0}{\varepsilon_s}}
=\sqrt{\frac{q^2n_0}{2\varepsilon_skT}}.
\end{equation}
Since $\theta(0)=0$, $\theta=\kappa x$ and
\begin{equation}
\psi=\psi_0-\frac{2kT}{q}\ln\cos\kappa x,\qquad
n=\frac{n_0}{\cos^2\kappa x}.
\label{eq:profile}
\end{equation}
These expressions are even and hold on both halves. Direct substitution confirms them:
\begin{equation}
\psi''=\frac{2kT}{q}\frac{\kappa^2}{\cos^2\kappa x}
=\frac{q}{\varepsilon_s}\frac{n_0}{\cos^2\kappa x}.
\end{equation}
The exponential source in Eq.~\eqref{eq:pb} is smooth, so the initial values $\psi(0)=\psi_0$ and $\psi'(0)=0$ determine a unique solution. No other symmetric profile has the same $n_0$.

The profile diverges at $|x|=\pi/(2\kappa)$. A potential finite up to and including both surfaces requires
\begin{equation}
\beta\equiv\frac{\kappa t}{2}<\frac{\pi}{2}.
\end{equation}
Squaring $\kappa<\pi/t$ gives
\begin{equation}
\frac{q^2n_0}{2\varepsilon_skT}<\frac{\pi^2}{t^2},
\end{equation}
which is Eq.~\eqref{eq:bound}. Equality would put the divergence at the surface, so the inequality is strict. Every $\beta$ between $0$ and $\pi/2$ gives a finite profile, with
\begin{equation}
n_0=n_{\max}\left(\frac{2\beta}{\pi}\right)^2.
\label{eq:nbeta}
\end{equation}
Thus $n_{\max}$ is the least upper bound. The corresponding ceiling on the midplane potential is $\psi_0<(kT/q)\ln(n_{\max}/n_i)$.

For a 20 nm film, integration of the differential equation outward from the midplane locates the divergence at 10.10 nm when $n_0=0.98\,n_{\max}$, just outside the film. With $n_0=1.02\,n_{\max}$ it occurs at 9.90 nm, just inside.

\section{Sheet density and gate voltage}

An implementation usually starts from a sheet density or a gate voltage. Let $N$ be the number of electrons per unit area in the whole film. Gauss's law relates it to the two surface fields:
\begin{equation}
qN=2\varepsilon_sE_s.
\end{equation}
From Eq.~\eqref{eq:profile},
\begin{equation}
E_s=\frac{2kT}{q}\kappa\tan\beta
=\frac{4kT}{qt}\beta\tan\beta.
\label{eq:surfacefield}
\end{equation}
Consequently
\begin{equation}
N=N_s\beta\tan\beta,\qquad
N_s=\frac{8\varepsilon_skT}{q^2t}.
\label{eq:sheet}
\end{equation}

Each oxide has thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$, without charge in it or at its interfaces. Let $V$ be the gate voltage relative to the source, after subtraction of the work-function difference between the gate and the intrinsic film. Continuity of displacement makes the oxide field $\varepsilon_sE_s/\varepsilon_{ox}$, hence
\begin{equation}
V=\psi(t/2)+\frac{\varepsilon_st_{ox}}{\varepsilon_{ox}}E_s.
\end{equation}
Define
\begin{equation}
a=\frac{q^2n_it^2}{4\varepsilon_skT},\qquad
r=\frac{\varepsilon_st_{ox}}{\varepsilon_{ox}t}.
\end{equation}
The definition of $\beta$ gives $n_0=8\varepsilon_skT\beta^2/(q^2t^2)$, so $n_0/n_i=2\beta^2/a$ and $q\psi_0/kT=\ln(2\beta^2/a)$. Inserting the surface potential and field gives
\begin{equation}
\frac{qV}{kT}=\ln\frac{2\beta^2}{a}-2\ln\cos\beta+4r\beta\tan\beta.
\label{eq:gate}
\end{equation}
The derivative of the right side is
\begin{equation}
\frac{2}{\beta}+2\tan\beta+4r\left(\tan\beta+\frac{\beta}{\cos^2\beta}\right)>0.
\end{equation}
The right side runs from $-\infty$ to $+\infty$, so every $V$ has one root $\beta$.

The symmetry used above follows from equal gates. Let $d$ be the difference between two solutions at the same $V$. Since density increases with potential, $d\,d''\ge0$. The oxide conditions are $d'=-Cd$ at $x=t/2$ and $d'=Cd$ at $x=-t/2$, with $C=\varepsilon_{ox}/(\varepsilon_st_{ox})>0$. Integration by parts gives
\begin{equation}
\int d\,d''\,dx=-C\left[d^2(t/2)+d^2(-t/2)\right]-\int d'^2dx.
\end{equation}
The left side cannot be negative and the right side cannot be positive. Both vanish, hence $d=0$. The mirror image of a solution is also a solution, so the unique solution is symmetric.

For root finding, the last two terms of Eq.~\eqref{eq:gate} are nonnegative. This supplies the upper limit
\begin{equation}
\beta\le\min\left[\frac{\pi}{2},\sqrt{\frac a2}\,e^{qV/2kT}\right].
\end{equation}
A lower limit is found by reducing $\beta$ until the right side of Eq.~\eqref{eq:gate} falls below $qV/kT$. At strong drive, use $\delta=\pi/2-\beta$ as the unknown, with $\cos\beta=\sin\delta$ and $\tan\beta=\cot\delta$. This avoids forming the small distance from $\pi/2$ by subtraction.

\section{Weak and strong drive}

Let $w=N/N_s=\beta\tan\beta$. From the definitions, $N_s/t=4n_{\max}/\pi^2$. Equations~\eqref{eq:nbeta} and \eqref{eq:sheet} therefore give
\begin{equation}
\frac{n_0t}{N}=\frac{\beta^2}{\beta\tan\beta}
=\frac{\beta}{\tan\beta}
=1-\frac{\beta^2}{3}+O(\beta^4).
\end{equation}
At weak drive $n_0\to N/t$: the whole volume shares the charge. This is the nearly uniform film of Eq.~\eqref{eq:parabola}.

At strong drive, $\delta=\pi/2-\beta$ is small and $\cot\delta=1/\delta-\delta/3+O(\delta^3)$. Thus
\begin{align}
w&=\left(\frac{\pi}{2}-\delta\right)\cot\delta\nonumber\\
&=\frac{\pi}{2\delta}-1-\frac{\pi\delta}{6}+O(\delta^2).
\end{align}
Since $\delta=O(w^{-1})$, rearrangement gives $\pi/(2\delta)=1+w+O(w^{-1})$. Its reciprocal is
\begin{equation}
\frac{2\delta}{\pi}=\frac{1}{1+w}+O(w^{-3}).
\end{equation}
Now use $2\beta/\pi=1-2\delta/\pi$ and square:
\begin{equation}
\frac{n_0}{n_{\max}}=\left(\frac{w}{1+w}\right)^2+O(w^{-3}).
\label{eq:strong}
\end{equation}
Against numerical roots of $\beta\tan\beta=w$ at $w=20$ and $80$, the error in this ratio was below $2/w^3$.

The leading term can be read as an increase in thickness. Set $\lambda=2kT/(qE_s)$. Since $E_s=qN/(2\varepsilon_s)$, $2\lambda=8\varepsilon_skT/(q^2N)=t/w$, and
\begin{equation}
n_0\simeq\frac{2\pi^2\varepsilon_skT}{q^2(t+2\lambda)^2}.
\end{equation}
The divergence of the profile lies about $\lambda$ beyond each surface. Raising the surface field brings it closer, but the gain in midplane density diminishes: the fractional shortfall from $n_{\max}$ is about $2/w$.

\section{Unequal gates}

The same ceiling holds for the midplane density under unequal gate biases. Take first a potential with a minimum inside the film. Let that minimum lie a distance $s<t/2$ from the midplane, with density $n_m$ and $\kappa_m^2=q^2n_m/(2\varepsilon_skT)$. The profile is Eq.~\eqref{eq:profile} centred on the minimum. Finiteness at the farther surface requires
\begin{equation}
\kappa_m\left(\frac t2+s\right)<\frac{\pi}{2}.
\end{equation}
With $z=\kappa_mt/2$, this means $\kappa_ms<\pi/2-z$ and hence $\cos\kappa_ms>\sin z$. The midplane density obeys
\begin{equation}
n(0)=\frac{n_m}{\cos^2\kappa_ms}
<\frac{8\varepsilon_skT}{q^2t^2}\left(\frac{z}{\sin z}\right)^2.
\end{equation}
On $0<z<\pi/2$, $z/\sin z$ increases and remains below $\pi/2$. The right side is therefore below $n_{\max}$. The argument did not use $s<t/2$, so it also covers a profile whose continued minimum lies outside the film. If the continued profile has no minimum, it is $n=2\varepsilon_skT\kappa^2/[q^2\sinh^2\kappa(x-x_0)]$ or its limit $\kappa\to0$, with the divergence at $|x_0|>t/2$. Since $\sinh y\ge y$ for $y\ge0$, $n(0)<8\varepsilon_skT/(q^2t^2)<n_{\max}$. The gate equation~\eqref{eq:gate}, however, applies only to equal gates.

\section{A 20 nm silicon film}

Take $t=20$ nm, $t_{ox}=3$ nm and $T=300$ K. The relative permittivities are 11.7 for silicon and 3.9 for SiO$_2$, and $n_i=10^{10}$ cm$^{-3}$; these are rough typical values. Then $N_s=6.686\times10^{11}$ cm$^{-2}$, and
\begin{equation}
n_{\max}=\frac{\pi^2N_s}{4t}
=\frac{\pi^2(6.686\times10^{11})}{4(2\times10^{-6})}
=8.25\times10^{17}\ \mathrm{cm^{-3}}.
\end{equation}
The midplane potential ceiling is 0.471 V.

At $V=1.2$ V, Eq.~\eqref{eq:gate} gives $\beta=1.4612$. Hence
\begin{align}
\frac{n_0}{n_{\max}}&=\left(\frac{2\times1.4612}{\pi}\right)^2=0.865,\\
n_0&=7.14\times10^{17}\ \mathrm{cm^{-3}}.
\end{align}
The sheet density is $13.28N_s=8.88\times10^{12}$ cm$^{-2}$. Equation~\eqref{eq:strong} also gives 0.865 for the density ratio. The surface field is 0.687 MV/cm, so $\lambda=2(0.02585\ \mathrm V)/(0.0687\ \mathrm{V/nm})=0.75$ nm.

The voltage balance is a useful implementation check. The surface potential is 0.582 V. The oxide field of 2.06 MV/cm across 3 nm contributes 0.618 V, for a total of 1.200 V. A finite-difference solution of the gated problem at 0.3, 0.5, 0.8, 1.2 and 2.0 V agreed with the closed form to better than $5\times10^{-4}$, relative to the closed-form values, in both $n_0$ and $N$.

At 0.3 V, $\beta=0.057$ and $n_0t/N=0.999$, so the film is nearly uniform. Its density is then only $1.09\times10^{15}$ cm$^{-3}$. Uniform ionized acceptors at $10^{15}$ cm$^{-3}$ would still lower $n_0$ by only about 0.8\% at fixed $V$, because their charge hardly shifts the potential in so thin a film. They would, however, nearly double the surface field, so $qN=2\varepsilon_sE_s$ would no longer give the electron sheet density. At 2.0 V the density ratio reaches 0.936. Reaching 0.99 would require $w\simeq200$, about 15 times the sheet density at 1.2 V. The oxide field would be about 31 MV/cm, above the rough breakdown scale of 10 MV/cm.

\section{Degeneracy and confinement}

The Boltzmann surface density at 1.2 V is $5.97\times10^{19}$ cm$^{-3}$. This exceeds the conduction-band effective density of states, $N_c=2.74\times10^{19}$ cm$^{-3}$, so the surface gas is degenerate although the midplane gas is not. The correction to $n_0$ has a definite sign. In Fermi--Dirac statistics each state's occupation $f$ changes with reduced potential $q\psi/kT$ at the rate $f(1-f)<f$. The total density therefore grows more slowly than $e^{q\psi/kT}$.

Compare the two statistics at the same $n_0$ and $t$. Let $\phi$ be the potential rise from the midplane in units of $kT/q$. In either case
\begin{equation}
\phi'^2=\frac{2q^2}{\varepsilon_skT}\int_0^\phi n(\varphi)\,d\varphi.
\end{equation}
At each $\phi>0$, the Fermi--Dirac slope is smaller. Its potential therefore rises less within $t/2$ and ends with a smaller surface field, hence a smaller $N$. Raising the midplane potential raises the density everywhere, and with it the surface field. To recover the same $N$, $n_0$ must increase.

At the sheet density of the 1.2 V case, Fermi--Dirac statistics give $n_0=7.46\times10^{17}$ cm$^{-3}$, 4.5\% above the Boltzmann value. The ratio to $n_{\max}$ is 0.904. It reaches one at $N=1.69\times10^{13}$ cm$^{-2}$, where the oxide field is 3.9 MV/cm. The Boltzmann ceiling can therefore be crossed below the rough breakdown field, even before confinement is included.

A self-consistent Schr\"odinger--Poisson calculation adds confinement. It uses hard walls, parabolic silicon valleys with longitudinal and transverse masses $0.92m_0$ and $0.19m_0$, and Fermi--Dirac occupation. The surfaces are (100), so two valleys are confined with the longitudinal mass and four with the transverse mass. At the same sheet density it gives $n_0=9.80\times10^{17}$ cm$^{-3}$, or $1.19\,n_{\max}$. This is 37\% above the Boltzmann result. With the masses of a (110) or (111) film the value is $9.89\times10^{17}$ cm$^{-3}$, or $1.20\,n_{\max}$. Thus, in this more complete model, the ceiling already fails at the sheet density of the 1.2 V example.

Reducing $\hbar$ to one quarter lowers the excess over Boltzmann from 37\% to 8\%. That change weakens confinement and also raises the density of states, so it tests the approach to the classical nondegenerate limit rather than either effect alone. The quantum calculation still omits penetration into the oxide, nonparabolic bands and exchange and correlation.

\section{Use in a real device}

The example resembles a relatively thick silicon-on-insulator double-gate channel. Recent fin and nanosheet transistors have thinner bodies, roughly 5 to 8 nm, and thinner equivalent oxides, roughly 1 nm. For the example, confinement and degeneracy together move $n_0$ by 37\% at fixed $N$; this percentage should not be transferred to a thinner body. For a 6 nm (100) film at the same $N$, the same hard-wall model gives about 2.8 times the Boltzmann $n_0$, or 1.8 times the ceiling for that thickness. The classical ceiling scales as $t^{-2}$, but that scaling does not include the change in subband structure.

Other omissions are smaller here. The midplane hole density is about 140 cm$^{-3}$. Uniform ionized acceptors at $10^{15}$ cm$^{-3}$ lower $n_0$ by 0.09\% at fixed $V=1.2$ V. A WKB estimate with a 3.1 eV barrier and oxide mass $0.5m_0$ gives a leakage of order $10^{-8}$ A/cm$^2$ per gate, and a mean time of order 100 s before an electron tunnels. This estimate is sensitive to the rough barrier and mass: an oxide mass of $0.42m_0$ raises the leakage about twentyfold and shortens the time to a few seconds. At 398 K, with the permittivity held fixed, $n_{\max}$ rises to $1.09\times10^{18}$ cm$^{-3}$.

Along a biased channel the electron quasi-Fermi potential $\Phi$ varies. If it is constant across the thickness and the potential's curvature along the channel is negligible, replace $\psi$ by $\psi-\Phi$ in Eq.~\eqref{eq:pb} and $V$ by $V-\Phi$ in Eq.~\eqref{eq:gate}. The local density ceiling is unchanged because it contains neither $n_i$ nor $\Phi$. In a short channel, where the longitudinal curvature matters, this one-dimensional proof does not apply.

For compact modelling, Eqs.~\eqref{eq:nbeta} and \eqref{eq:gate} give the classical nondegenerate solution. The value $n_{\max}$ should not be imposed as a clamp on a Fermi--Dirac or quantum solver: the example shows that either can properly exceed it. The numerical output gives the complete voltage sweep.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough typical silicon and SiO2 values)
film thickness 20.0 nm; each oxide 3.0 nm; T 300 K
relative permittivity: film 11.7, oxide 3.9
kT/q 25.852 mV; intrinsic density 1.0e+10 cm^-3
masses / m0: longitudinal 0.92, transverse 0.19
CEILING AND SCALES
n_max 8.2487e+17 cm^-3
midplane potential ceiling 0.4712 V
sheet scale N_s 6.6862e+11 cm^-2
a 5.9825e-08; r 0.4500 (dimensionless)
GATE SWEEP: V (V), beta (rad), n0, n_surface (cm^-3), N (cm^-2), n0/n_max
0.3  0.05700  1.0860e+15  1.0895e+15  2.1743e+09  0.00132
0.5  0.82679  2.2853e+17  4.9826e+17  6.0058e+11  0.27705
0.8  1.33715  5.9773e+17  1.1151e+19  3.7566e+12  0.72464
1.2  1.46122  7.1381e+17  5.9693e+19  8.8808e+12  0.86535
2.0  1.51949  7.7187e+17  2.9347e+20  1.9784e+13  0.93574
numerical n0*t/N at 0.3 V: 0.99892
n0 = 0.98 n_max: divergence at x = 10.1015 nm
n0 = 1.02 n_max: divergence at x = 9.9015 nm
MAIN CASE, V = 1.2 V
N/N_s 13.2823; strong-drive estimate of n0/n_max 0.86487
midplane potential 0.4675 V
surface potential 0.5819 V
surface field in silicon 0.6867 MV/cm
oxide field 2.060 MV/cm; rough breakdown 10 MV/cm
NEGLECTED EFFECTS, same sheet density
band density of states N_c 2.744e+19 cm^-3
Fermi-Dirac n0 7.4560e+17 cm^-3; / n_max 0.9039
Fermi-Dirac n0 reaches n_max at N 1.693e+13 cm^-2
  oxide field there 3.93 MV/cm
quantum n0 9.797e+17 cm^-3; / n_max 1.188
quantum n0 / Boltzmann n0: 1.372
same ratio with hbar reduced to one quarter: 1.084
lowest level above band edge at wall 0.123 eV
NEGLECTED EFFECTS, other
midplane hole density 1.40e+02 cm^-3
acceptors 1e+15 cm^-3 change n0 by -0.086 percent at fixed V
tunnelling inputs: barrier 3.1 eV, oxide mass 0.5 m0
WKB transmission 3.9e-16; leakage per gate 8.4e-09 A/cm^2
mean time before an electron tunnels 8.5e+01 s
n_max at 398 K 1.0943e+18 cm^-3
\end{verbatim}
